# Structural-motif fits for charge-compensated GaAs(001) reconstructions and their linear dependences

## Result

Take GaAs(001) cells of size $2\times N$ built from $D$ top As dimers, $L$ third-layer As dimers exposed by missing Ga rows, and $G$ pairs of Ga–Ga bonds. With every As lone pair full and every Ga dangling bond empty, the electron surplus per cell is

$$S=3N-4(D+L+G). \tag{1}$$

Compensation therefore requires $D+L+G=3N/4$, so $N$ is a multiple of 4. Eight motif counts describe such a cell, but three linear relations bind them. A least-squares fit thus determines five combinations of motif energies and leaves three free. The fit to the nine compensated $2\times4$ classes nevertheless gives a unique prediction for every compensated $2\times N$ cell of the family.

Uniqueness is not accuracy. For the tight-binding reference used below, the fit reproduces the cost of twofold Ga atoms in the one comparison made, but does not order the low-energy cells. The electrostatic energy of the motif charges is far from additive and has to be summed explicitly.

## Cells and strings

The cell has two surface lattice constants along the dimer bonds and $N$ along the perpendicular direction. Going along the latter, As sites alternate with Ga rows of two atoms each. A site is `D` (an As dimer), `G` (vacant, bridged by two Ga–Ga bonds) or `V` (vacant, unbridged). A row is `=` (present) or `_` (missing). `D` and `G` need both adjacent rows. Two neighbouring `G` sites are excluded, because the Ga row between them would have to move both ways. Each missing row exposes two third-layer As atoms, which dimerize.

The known models are then

- β: `D=D=D=V=`
- β2: `D=D=V_V=`
- α: `D=D=G=V=`
- α2: `D=G=V_V=`

Top dimers are in phase with one another along the 2× direction. So are exposed dimers, but they sit a quarter of the 2× period away from the top ones. Mixed dimers, As double layers such as c(4×4), and subsurface defects are outside the family.

## Electron counting

In a bulk bond Ga supplies $3/4$ electron and As supplies $5/4$.

- **As dimer, top or exposed.** Two atoms bring 10 electrons. Their four bonds to the Ga below take $4\times5/4=5$, leaving 5. The dimer bond needs 2 and the two lone pairs need 4. One electron is lacking.
- **Empty Ga dangling bond.** It releases $3/4$.
- **Ga–Ga bond.** Two dangling bonds hold $3/2$ and the bond needs 2, so $1/2$ is lacking. A `G` site has two such bonds and lacks 1.

With $n_{db}$ empty Ga dangling bonds,

$$S=\tfrac34 n_{db}-G-D-L .$$

The $2(N-L)$ Ga atoms have two upward bonds each. Four of these end on each As dimer, four are used at each `G` site, and the rest dangle:

$$4(N-L)=4D+4G+n_{db}. \tag{2}$$

Inserting $n_{db}=4(N-L-D-G)$ gives $S=3(N-L-D-G)-(D+L+G)$, which is (1). An explicit count over atom and bond lists agreed with (1) for all 494 cells with $N=2$ to 5. On compensated cells (2) also gives $n_{db}=4(N-3N/4)=N$.

The multiple-of-4 rule depends on Ga–Ga bonds coming in pairs. With $n_b$ single bonds the same steps give $S=3N-4(D+L)-2n_b$, which can vanish for any even $N$.

The rule has electronic content. A full layer of As dimers (`D=D=D=D=`) has $S=-4$. At its true filling the tight-binding gap over the sampled wavevectors is 0.18 eV, whereas two bands higher, where the rule places the filling, it is 2.25 eV. The compensated $2\times4$ classes have gaps from 0.51 to 1.97 eV over the same wavevectors. A finite sample can only overestimate a gap, so the 0.18 eV does not show that the full layer is insulating.

## Stoichiometry

Below the second layer the slab has equal numbers of As and Ga. The upper two layers hold $2D$ As and $2(N-L)$ Ga, so

$$X=n_{As}-n_{Ga}=2(D+L)-2N=2\left(\tfrac{3N}{4}-G\right)-2N=-\tfrac N2-2G .$$

In equilibrium with the bulk, $\mu_{Ga}+\mu_{As}=E_b$, the energy of a bulk pair. Hence

$$\Omega=E-n_{Ga}\mu_{Ga}-n_{As}\mu_{As}=E-n_{Ga}E_b-X\mu_{As}. \tag{3}$$

At fixed $N$ the slope in $\mu_{As}$ depends on $G$ alone. β and β2 run parallel, and so do α and α2.

## Motifs and their dependences

Let $n_{DD},n_{DG},n_{DV},n_{GV},n_{VV}$ count Ga atoms by the two sites beside them. With $D,L,G$ these are the eight motifs.

1. Each `D` site touches four Ga atoms, and a DD atom touches two such sites: $4D=2n_{DD}+n_{DG}+n_{DV}$.
2. Each `G` site touches four Ga atoms, and no atom touches two: $4G=n_{DG}+n_{GV}$.
3. Let $\Sigma$ be the number of second-layer Ga atoms, so $N=L+\Sigma/2$. Neutrality times 8 reads $8(D+L+G)=6N=6L+3\Sigma$, or $8D+2L+8G=3\Sigma$.

The relations are independent. In a vanishing combination, $L$ occurs only in the third, which must drop out; then $D$ occurs only in the first and $G$ only in the second.

Count vectors therefore lie in a space of dimension $8-3=5$. The $2\times4$ classes have rank 5 and span it, so every compensated cell of any $N$ is a linear combination of them. The 188 compensated $2\times8$ classes also have rank 5. Without neutrality the $2\times4$ cells have rank 6: charge compensation itself removes one determinable energy.

Convenient independent coordinates are $(N,L,G,n_{DG},n_{VV})$. Neutrality gives $D=3N/4-L-G$, and relation 2 gives $n_{GV}=4G-n_{DG}$. Counting dangling bonds, $n_{DV}+n_{GV}+2n_{VV}=N$, gives $n_{DV}=N-4G+n_{DG}-2n_{VV}$. Relation 1 then yields

$$n_{DD}=\tfrac12(4D-n_{DG}-n_{DV})=N-2L-n_{DG}+n_{VV}.$$

## Least squares and gauge freedom

Let row $i$ of $A$ hold the counts of structure $i$, and let $y_i$ be its energy (3). The minimizers of $|y-A\varepsilon|^2$ are

$$\varepsilon=A^+y+\sum_{k=1}^{3}c_k r_k,\qquad Ar_k=0,$$

where $A^+$ is the pseudoinverse, the $c_k$ are arbitrary and the $r_k$ are the coefficient vectors of the relations. A prediction $c\cdot\varepsilon$ is unique when $c\cdot r_k=0$ for all $k$, which holds for every compensated cell. It fails for a single motif: the energy of a top dimer is −25.5 eV in the minimum-norm solution and −98.9 eV in another gauge, with the same predictions for all $2\times8$ classes.

Changing $\mu_{As}$ by $\delta$ changes $y$ by $-X\delta$. Since $X=-N/2-2G$ and $N=L+\Sigma/2$, this change is linear in the counts. The fit absorbs it and the residuals stay the same.

**Leave-one-out error.** Let $H=AA^+$, $\hat y=Hy$, $e_i=y_i-\hat y_i$ and $h_i=H_{ii}$. Let $p_i$ be the prediction for structure $i$ from a fit without it. If $y_i$ is replaced by $p_i$, that fit is also optimal for the full set, because the added residual is zero. Hence

$$p_i=\sum_{j\ne i}H_{ij}y_j+h_ip_i=\hat y_i-h_iy_i+h_ip_i .$$

Subtracting from $y_i$ gives $y_i-p_i=e_i+h_i(y_i-p_i)$, so

$$y_i-p_i=\frac{e_i}{1-h_i}.$$

If $h_i=1$, the unit vector along $i$ lies in the column space of $A$: some $\varepsilon$ gives 1 on row $i$ and 0 on all others. Row $i$ is then no combination of the others. Its zero residual proves nothing, and deleting it lowers the rank.

## Electrostatic term

Formal charges follow from the counting: $-1/2$ on each dimer As, $+3/4$ on a Ga atom per dangling bond, and $-1/4$ on each end of a Ga–Ga bond. Their sum is $S=0$. The energy is that of point charges at the relaxed positions, divided by a dielectric constant $\kappa=7$.

For a cell of area $a$, in-plane separation $\rho$ and height difference $z$, split $1/r$ into $\mathrm{erfc}(\eta r)/r$, summed directly, and

$$\frac{\mathrm{erf}(\eta r)}{r}=\frac{2}{\sqrt\pi}\int_0^\eta e^{-r^2t^2}dt .$$

Poisson summation over the lattice turns the second part into

$$\frac{2\sqrt\pi}{a}\sum_g\cos(g\cdot\rho)\int_0^\eta\frac{dt}{t^2}\,e^{-z^2t^2-g^2/4t^2}.$$

With $u=1/t$ the integral for $g\neq0$ has a closed form in error functions, as differentiation with respect to its lower limit $1/\eta$ confirms. Each term becomes

$$\frac{\pi\cos(g\cdot\rho)}{a\,g}\left[e^{gz}\mathrm{erfc}\!\left(\tfrac{g}{2\eta}+\eta z\right)+e^{-gz}\mathrm{erfc}\!\left(\tfrac{g}{2\eta}-\eta z\right)\right].$$

For $g=0$, integration by parts leaves a divergent constant, which multiplies $(\sum q)^2=0$, and

$$-\frac{2\pi}{a}\left[z\,\mathrm{erf}(\eta z)+\frac{e^{-\eta^2z^2}}{\eta\sqrt\pi}\right].$$

The pair sum carries a factor $1/2$. The self-interaction included in the smooth part, $(\eta/\sqrt\pi)\sum q^2$, is subtracted. For β2 this gives −1.20787 eV, as does a direct sum over neutral cells extrapolated in the cutoff.

If the reference energies come from a self-consistent method, they already contain the charge interaction that this sum models; subtract the sum before the fit and add it back in prediction. The reference below has no charge–charge term, so it is added afterwards.

## Pseudocode

```
for each row pattern and allowed site pattern of length N:
    keep if 4(D+L+G) = 3N and no neighbouring G
reduce by translation and reflection
A = integer motif counts; find rank and null space exactly
for each training class:
    build slab, relax, compute E
    y = E - n_Ga*E_b - X*mu   [- E_C if self-consistent]
eps = pinv(A) y;  h = diag(A pinv(A))
report e/(1-h); flag every h = 1
for a new class with counts c:
    require c.r = 0 for all null vectors r
    energy = c.eps + E_C(positions, charges)
```

**Cost.** Enumeration grows exponentially: with all rows present there are up to $3^N$ site strings, 6561 for $N=8$. The fit is negligible. Each reference energy costs one cubic-scaling diagonalization per wavevector, and the electrostatic sum is quadratic in the number of charges for a fixed number of lattice vectors.

**Stability.** The normal equations in all eight motifs are singular. Use a pseudoinverse with a cutoff, or the five coordinates above. Decide the rank in integer arithmetic, not from the residuals.

## Reference energies

The reference is a non-self-consistent sp³ tight-binding slab of six layers with a pseudo-hydrogen back side. The $s,p$ levels are −19, −9 eV (As) and −11.5, −5.7 eV (Ga). Nearest-neighbour hoppings are $\hbar^2/md^2$ times −1.3 (ssσ), 1.4 (spσ), 2.2 (ppσ) and −0.6 (ppπ). Every bond has a repulsion $\phi_0(d_0/d)^4$ with $d_0=2.45$ Å. A bulk pair has four bonds, so equilibrium at $d_0$ requires $E'_{band}(d_0)=16\phi_0/d_0$, giving $\phi_0=3.43$ eV. Geometries come from a Keating-type force field, not from minimizing the tight-binding energy. Its preferred bond-angle cosine is −1/3 at fourfold atoms, −0.1 at threefold As and −0.5 at threefold and twofold Ga.

## The fit to the 2×4 cells

Energies are per $2\times4$ cell, relative to β2, at the $\mu_{As}$ where β and α are degenerate. No electrostatic term is included yet. The fitted values, direct energy minus residual, are

- β: $-0.037-0.049=-0.086$ eV
- β2: $0+0.035=0.035$ eV

In the five independent coordinates these cells differ only in $L$, so one exposed dimer in exchange for a top dimer costs 0.12 eV, with a standard error of 0.07 eV if residuals are treated as independent noise. The direct difference is 0.04 eV. Treating the other classes alike gives the whole fit:

$$\hat y\approx-0.086\,\tfrac N4+0.121L+0.092G+0.010\,n_{DG}+0.725\,n_{VV}\ \text{eV}.$$

The last coefficient rests on one structure, `V=V_V_V_`, which has leverage 1.

The fit rms is 0.07 eV, and the leave-one-out rms over the other eight classes is 0.15 eV. The direct energies of those eight have a standard deviation of only 0.12 eV, so at this $\mu_{As}$ the expansion predicts them no better than their mean would. The largest miss is α2, which lies 0.17 eV below its fitted value.

## Prediction of 2×8 cells

Six classes spread over the predicted ranking were computed directly. The rms error is 0.48 eV per $2\times8$ cell, against a spread of 1.29 eV. That ratio flatters the method. One of the six is the leverage-1 cell repeated twice and has zero error by construction. Among the four without VV atoms the rms error, 0.42 eV, exceeds their spread of 0.32 eV.

Two errors dominate: `D=D=G=D=V=D=V=G=` and `D=D=G=D=V_V=V=G=` both lie about 0.8 eV above prediction. Read cyclically, both contain `G=D=D=G`, which cannot occur in a $2\times4$ cell. Whether this pattern causes the errors was not tested.

The difference between these two cells tests the twofold-Ga energy independently. The second has one more $L$ and two VV atoms, so the fit predicts $0.121+2(0.725)=1.57$ eV; directly it is $2.462-0.883=1.58$ eV. The errors of the two cells cancel in the difference. Agreement to 0.01 eV is closer than the fit can promise, since this combination of coefficients has a standard error of 0.14 eV if residuals are treated as independent noise.

Counts also cannot separate everything: the 188 classes have 64 distinct count vectors. `D=D=D=D=D=V=D=V=` has the counts of two β cells. Its tight-binding energy differs from theirs by $0.044-2(-0.037)=0.12$ eV, but its electrostatic energy differs by $2.673-2(-0.253)=3.18$ eV. Fitting the electrostatic term to motif counts gives errors up to 3.7 eV among the six cells computed; other cells may do worse. It depends on where the charges sit, which the counts do not record.

## Phase boundaries

Among the $2\times4$ cells without electrostatics, β gives way to α at $\mu_{As}=-4.95$ eV relative to the model's free As atom. Moving $\mu_{As}$ by $\delta$ adds $4\delta$ to α and $6\delta$ to `D=G=V=G=`. They meet at $\delta=-(0.200+0.037)/2=-0.12$ eV, so α occupies a window of that width among the $2\times4$ cells. Since α2 is only 0.01 eV higher at the same stoichiometry, less than the error from slab thickness, which of the two fills the window is unresolved.

With electrostatics, β2 stands at −1.208 eV and α2 at $-0.026-0.825=-0.851$ eV. Equating $-1.208+2\delta$ and $-0.851+4\delta$ gives $\delta=-0.18$ eV, a boundary at −5.13 eV. `D=G=V=G=`, at 0.225 eV, takes over at $\delta=-(0.225+0.851)/2=-0.54$ eV. Among the $2\times4$ cells the sequence is now β2, α2, `D=G=V=G=`; longer cells that mix two of these could appear near the boundaries.

The preference for β2 over β is thus electrostatic in this model. The tight-binding difference $E(\beta)-E(\beta2)$ is −0.04 eV with six layers and +0.01 eV with eight, which is unresolved. Adding electrostatics to the six-layer value gives 0.92 eV, or 7 meV/Å$^2$ over the 128 Å$^2$ cell. For $\kappa=5$ and 10 it is 1.30 and 0.63 eV: the sign is stable, the size is not.

## Relation to real GaAs

The surface lattice constant, 4.00 Å, is that of GaAs. The model's gap at Γ, 2.06 eV, is well above the real value of roughly 1.4 eV. β2 is the widely accepted structure of the As-rich (2×4) surface, and the model with electrostatics agrees. Very As-rich and Ga-rich surfaces adopt structures outside this family, so the calculated sequence does not show how far β2 extends towards high $\mu_{As}$, or which structure is stable at low $\mu_{As}$. Nor can the boundaries be placed in the accessible range of $\mu_{As}$, since the model has no bulk As or Ga energy.

The formal charges are placed on the nuclei, although lone-pair charge lies outside them; this was not varied, and it may shift the boundary between β2 and α2. Uncertainties in the reference matter as well. Imposing tetrahedral angles on threefold and twofold atoms lowers α2 by 0.45 eV relative to β2, which would raise their boundary by 0.23 eV if the electrostatic energies stayed the same. A 10% stronger repulsion in As–As and Ga–Ga bonds, at fixed geometry, lowers the β–α boundary by about 0.14 eV. At a growth temperature of roughly 850 K, $k_BT=0.07$ eV, and raising the frequencies of three classical modes by 10% costs 0.02 eV. This only illustrates the scale; the vibrational differences between the cells were not computed. A shift of 0.02 eV can reorder only cells closer than that, such as α and α2 without electrostatics. It cannot undo the electrostatic preference for β2 over β.

## Table of computed values

```
bond lengths Ga-As 2.45, homopolar 2.5 A; 1x1 side 4.001 A
bulk: gap at Gamma 2.06 eV, energy -101.870 eV/pair
repulsion per bond 3.432 eV; screening constant 7.0
bulk energy from slab thickness -101.876 eV/pair
cells checked by explicit electron count (N=2..5): 494
2x4: 107 cells, 9 compensated classes
2x8: 188 compensated classes, 64 distinct count vectors
rank of counts: 2x4 5, 2x8 5, 2x4 without neutrality 6
motif order: D L G Ga_DD Ga_DG Ga_DV Ga_GV Ga_VV
null vector: -4 0 0 2 1 1 0 0
null vector: 0 0 -4 0 1 0 1 0
null vector: 4/3 -2/3 4/3 -1 -1 0 0 1
cell     name   D L G  gap/eV  E-E(beta2)/eV resid/eV  LOO/eV leverage Coulomb/eV
D=D=D=V= beta   3 0 0    1.90     -0.037      0.049     0.156   0.687    -0.253
D=D=G=V= alpha  2 0 1    1.84     -0.037     -0.063    -0.088   0.287    -0.180
D=D=V_V= beta2  2 1 0    1.97      0.000     -0.035    -0.049   0.288    -1.208
D=G=D=V= -      2 0 1    1.84      0.102      0.056     0.179   0.687    -0.355
D=G=V=G= -      1 0 2    1.65      0.200      0.062     0.150   0.588     0.025
D=G=V_V= alpha2 1 1 1    1.80     -0.026     -0.173    -0.212   0.188    -0.825
D=V_V_V= -      1 2 0    1.70      0.203      0.048     0.116   0.587    -0.598
G=V_V_V= -      0 2 1    1.59      0.303      0.056     0.179   0.687     0.611
V=V_V_V_ -      0 3 0    0.51      1.727     -0.000       nan   1.000     0.094
full As-dimer layer: gap at true filling 0.18 eV, at rule filling 2.25 eV
motif energy/eV: minimum norm, pivot gauge
  D         -25.467    -98.882
  L         -70.267    -97.310
  G         -14.892    -98.791
  Ga_DD     -22.460      0.726
  Ga_DG     -25.071      0.736
  Ga_DV     -31.875      0.000
  Ga_GV     -34.496      0.000
  Ga_VV     -40.565      0.000
fit rms 0.074 eV, leave-one-out rms 0.150 eV per 2x4 cell
fitted E(beta2)-E(beta) 0.121 +- 0.066 eV
2x8 cell          true/eV  predicted/eV (from 2 beta2)  Coulomb/eV  its error/eV
D=D=D=D=D=V=D=V=    0.044     -0.172        2.673     -3.745
D=D=G=D=V=D=V=G=    0.883      0.072        2.466     -3.417
D=D=V_V=D=V_V_V=    0.202      0.190       -1.665      0.288
D=G=V=G=V_V_V_V=    0.295      0.393        1.470     -1.558
D=D=G=D=V_V=V=G=    2.462      1.644        2.937     -3.055
V=V_V_V_V=V_V_V_    3.454      3.454        0.188      0.000
2x8 prediction rms error 0.480 eV, spread of energies 1.286 eV
beta2 Coulomb energy: Ewald -1.20787, direct -1.20787 eV
boundary mu_As - E(As atom): -4.948 eV, D=D=D=V= to D=D=G=V=
same with Coulomb term: -5.127 eV, D=D=V_V= to D=G=V_V=
E(beta)-E(beta2): 6 layers -0.037, 8 layers 0.008 eV
same, Coulomb added: screening 5 1.300, 7 0.918, 10 0.631 eV
tetrahedral angles everywhere: shift of E(beta)-E(beta2) -0.046 eV
  shift of E(alpha2)-E(beta2) -0.451 eV
homopolar repulsion +10%: boundary shift about -0.140 eV
kT at 850 K 0.0732 eV; 3 modes 10% stiffer 0.0209 eV
```
